# Finite-Basis Corrections to Plane-Wave Energy and Stress at Fixed Cutoff: test program

```python
# Finite-basis (Francis-Payne) correction for plane waves, Hartree atomic units.
# Basis: q = k+G with q^2/2 <= Ec.  N = k-averaged count, N0 = vol*Gc^3/(6 pi^2), Gc = sqrt(2 Ec),
# L = ln(N0/N), D = dE_s/dlnEc, D2 = dD/dlnEc, E_s = smooth (dense-k) energy per cell.
# Under test:  E_s ~ E + (2/3) D L ;
#   dE_s/dlnvol|Ec ~ dE/dlnvol|N + (2/3) D + L [ (2/3) dD/dlnvol - (4/9) D2 ] ;
#   vol*sigma_Pulay_ab = occ Gc^3/(2 pi)^3 * sphere integral of g_a g_b f, trace 2D,
#   f(q) = -(q^2/2 - eps)|c(q)|^2 = change of the eigenvalue per unit basis density.
# Model: two independent electrons per simple cubic cell (side a) in the lowest band of
# rigid wells -V0 exp(-sum_a x_a^2/(2 b_a^2)).  sigma = (1/vol) dE/d eta, P = -tr sigma/3.
import numpy as np
from itertools import combinations_with_replacement, permutations
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc

GPA = pc['Hartree energy'][0] / pc['Bohr radius'][0]**3 / 1e9
OCC, V0 = 2.0, 6.0
B_ISO, B_ANI = np.array([0.6, 0.6, 0.6]), np.array([0.65, 0.65, 0.5])
ax = np.arange(-7, 8)
GRID = np.array(np.meshgrid(ax, ax, ax, indexing='ij'), float).reshape(3, -1).T
rms = lambda x: float(np.sqrt(np.mean(np.square(x))))
n_ideal = lambda vol, ec: vol * (2 * ec)**1.5 / (6 * np.pi**2)
def show(label, value, unit='', fmt='.6f'): print(f'{label}: {value:{fmt}} {unit}')

def basis(a, k, ec):
    q = 2 * np.pi / a * (GRID + k)
    return q[0.5 * (q * q).sum(1) <= ec]

def well_ft(p, q, b):  # Fourier transform of one well at p_i - q_j
    s, t = p * b, q * b
    arg = (s * s).sum(1)[:, None] + (t * t).sum(1)[None, :] - 2 * s @ t.T
    return -V0 * (2 * np.pi)**1.5 * b.prod() * np.exp(-0.5 * arg)

def solve(q, vol, b, vec=False):  # eigenvalue [, vector, dE/d eta at fixed basis]
    v = well_ft(q, q, b) / vol
    h = v + np.diag(0.5 * (q * q).sum(1))
    if not vec:
        return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]
    e, c = eigh(h, subset_by_index=[0, 0]); c = c[:, 0]
    w = v * np.outer(c, c)
    mom = 2 * (q.T * w.sum(1)) @ q - 2 * q.T @ w @ q
    bb = 0.5 * (b[:, None]**2 + b[None, :]**2)
    return e[0], c, OCC * (-(q.T * c**2) @ q - w.sum() * np.eye(3) + bb * mom)

def mesh(m, tetragonal=False):  # irreducible shifted mesh
    x = (2 * np.arange(m // 2) + 1) / (2 * m)
    if tetragonal:
        ks = [(p + (z,), len(set(p))) for p in combinations_with_replacement(x, 2) for z in x]
    else:
        ks = [(p, len(set(permutations(p)))) for p in combinations_with_replacement(x, 3)]
    w = np.array([s[1] for s in ks], float)
    return np.array([s[0] for s in ks]), w / w.sum()

def crystal(a, ec, kw, b, vec=False):  # E, counts, diagonal of dE/d eta
    e, n, t = 0.0, [], np.zeros(3)
    for k, w in zip(*kw):
        q = basis(a, k, ec); n.append(len(q)); r = solve(q, a**3, b, vec)
        if vec: e += w * OCC * r[0]; t += w * np.diag(r[2])
        else: e += w * OCC * r
    return e, np.array(n, float), t

def continuum(ec, b=0.6):  # isolated well, radial integral equation with cutoff
    x, w = np.polynomial.legendre.leggauss(60); gc = np.sqrt(2 * ec)
    qi = 0.5 * gc * (x + 1); wt = 0.5 * gc * w * qi**2 / (2 * np.pi**2); sw = np.sqrt(wt)
    def kern(p):
        p = p[:, None]
        return (-V0 * (2 * np.pi)**1.5 * b**3 / (2 * b * b * p * qi) *
                (np.exp(-b * b * (p - qi)**2 / 2) - np.exp(-b * b * (p + qi)**2 / 2)))
    e, u = eigh(np.diag(qi**2 / 2) + sw[:, None] * kern(qi) * sw)
    f = lambda p: -(kern(p) @ (sw * u[:, 0]))**2 / (p**2 / 2 - e[0])
    return OCC * e[0], f, float(wt @ f(qi)), OCC * gc**3 * f(np.array([gc]))[0] / (4 * np.pi**2)

# fixed-basis stress against finite strain, and the gain from one added wave
kgen = np.array([0.11, 0.23, 0.37]); q = basis(7.0, kgen, 8.0); vol = 343.0
eps, c, tens = solve(q, vol, B_ANI, True)
for i, j in [(0, 0), (2, 2), (0, 2)]:
    en = []
    for h in (1e-4, -1e-4):
        m = np.eye(3); m[i, j] += h
        if i != j: m[j, i] += h
        en.append(OCC * solve(q @ np.linalg.inv(m), vol * np.linalg.det(m), B_ANI))
    assert abs((en[0] - en[1]) / 2e-4 - (1 if i == j else 2) * tens[i, j]) < 1e-6
qb = basis(7.0, kgen, 9.0); qb = qb[np.argsort((qb * qb).sum(1))]; new = qb[len(q):len(q) + 1]
gain = solve(np.vstack([q, new]), vol, B_ANI) - eps
gain_pt = -((well_ft(new, q, B_ANI) @ c)[0] / vol)**2 / (
    0.5 * (new**2).sum() + well_ft(new, new, B_ANI)[0, 0] / vol - eps)
assert abs(gain / gain_pt - 1) < 0.02
show('one added wave, exact eigenvalue change', gain, 'Ha', '.4e')
show('one added wave, partitioning formula', gain_pt, 'Ha', '.4e')

# isolated well against the continuum reference
EC1 = 8.0; Es, f, f_int, D = continuum(EC1); h = 1e-3
up, dn = continuum(EC1 * np.exp(h)), continuum(EC1 * np.exp(-h))
D_fd, D2 = (up[0] - dn[0]) / (2 * h), (up[3] - dn[3]) / (2 * h)
assert abs(D / D_fd - 1) < 1e-5
gc = np.sqrt(2 * EC1); fv = f(gc * np.exp(np.array([h, 0, -h])))
print('isolated well: V0 = %g Ha, b = %g bohr, Ec = %g Ha' % (V0, B_ISO[0], EC1))
show('E_s continuum', Es, 'Ha'); show('f(Gc)', fv[1], 'Ha bohr^3')
show('dln|f|/dln q at Gc', np.log(fv[0] / fv[2]) / (2 * h), '', '.3f')
show('D surface formula', D, 'Ha'); show('D finite difference', D_fd, 'Ha'); show('D2', D2, 'Ha')
k1 = mesh(2); rows = []
for a in np.linspace(6.5, 7.5, 25):
    e, n, t = crystal(a, EC1, k1, B_ISO, True); n0 = n_ideal(a**3, EC1); L = np.log(n0 / n[0])
    first = OCC * (f(np.linalg.norm(basis(a, k1[0][0], EC1), axis=1)).sum() / a**3 - f_int)
    ep, npl, _ = crystal(a, EC1 * np.exp(0.05), k1, B_ISO)
    em, nmi, _ = crystal(a, EC1 * np.exp(-0.05), k1, B_ISO)
    rows.append([e - Es, e + 2 / 3 * D * L - Es, first, first - 2 / 3 * D * (n[0] - n0) / n0,
                 t.mean(), t.mean() + 2 / 3 * D, t.mean() + 2 / 3 * D - 4 / 9 * D2 * L,
                 (ep - em) / 0.1 / D - 1, 1.5 * (ep - em) / np.log(npl[0] / nmi[0]) / D - 1,
                 n[0], n0, L])
r = np.array(rows).T; corr = np.corrcoef(r[1], r[3])[0, 1]
assert rms(r[1]) < rms(r[0]) / 4 and rms(r[0] - r[2]) < 0.08 * rms(r[0]) and corr > 0.8
assert rms(r[5]) < 0.05 * abs(2 / 3 * D) and rms(r[6]) < rms(r[5]) / 3
assert rms(r[8]) < rms(r[7]) / 2
print('a = 7 bohr: N = %d, N0 = %.2f, L = %.5f' % (r[9, 12], r[10, 12], r[11, 12]))
print('a = 7 bohr: E-E_s raw %.6f, corrected %.6f Ha' % (r[0, 12], r[1, 12]))
print('a = 7 bohr: dE/dlnvol|N %.5f, -(2/3)D %.5f Ha' % (r[4, 12], -2 / 3 * D))
print('scan a = 6.5..7.5 bohr, 25 cells, rms values:')
show(' L', rms(r[11]), '', '.5f'); show(' raw energy error', rms(r[0]), 'Ha', '.3e')
show(' corrected energy error', rms(r[1]), 'Ha', '.3e')
show(' raw minus full first-order sum', rms(r[0] - r[2]), 'Ha', '.3e')
show(' correlation residual / Abel term', corr, '', '.3f')
show(' dE/dlnvol with (2/3)D', rms(r[5]), 'Ha', '.3e')
show(' dE/dlnvol with L term too', rms(r[6]), 'Ha', '.3e')
show(' rel. error of D from ln Ec', rms(r[7]), '', '.4f')
show(' rel. error of D from ln N', rms(r[8]), '', '.4f')

# anisotropic isolated well: fixed-basis stress equals minus the Pulay tensor
kt = mesh(8, True); mu, wmu = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * (np.arange(16) + 0.5) / 16; st = np.sqrt(1 - mu**2)
g = np.stack([np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)),
              np.outer(mu, np.ones(16))], -1).reshape(-1, 3)
wg = np.repeat(wmu, 16) * 2 * np.pi / 16; tN, tP = np.zeros(3), np.zeros(3)
for k, w in zip(*kt):
    q = basis(7.0, k, EC1); eps, c, tens = solve(q, vol, B_ANI, True); tN += w * np.diag(tens)
    fs = -(well_ft(gc * g, q, B_ANI) @ c)**2 / vol / (EC1 - eps)
    tP += w * OCC * gc**3 / (2 * np.pi)**3 * ((wg * fs) @ g**2)
tN[:2], tP[:2] = tN[:2].mean(), tP[:2].mean()
Da = (crystal(7.0, EC1 * np.exp(0.05), kt, B_ANI)[0]
      - crystal(7.0, EC1 * np.exp(-0.05), kt, B_ANI)[0]) / 0.1
iso = 2 / 3 * Da
assert np.max(np.abs(tN + tP)) < 0.03 * abs(iso) and abs(-tN.sum() / (2 * Da) - 1) < 0.03
assert abs(-tN[2] / iso - 1) > 0.10
print('anisotropic well b = (%g, %g, %g) bohr, a = 7 bohr, 8^3 mesh' % tuple(B_ANI))
print(' vol*sigma|N    xx %.5f  zz %.5f Ha' % (tN[0], tN[2]))
print(' vol*sigmaPulay xx %.5f  zz %.5f Ha' % (tP[0], tP[2]))
print(' D %.5f Ha, isotropic (2/3)D %.5f Ha' % (Da, iso))

# worked example: overlapping solid
A0, EC2, st_ = 3.5, 12.5, 0.06; V_0 = A0**3; kc, kd = mesh(4), mesh(20)
avals = np.linspace(3.3, 3.7, 9)
dense = [crystal(a, EC2, kd, B_ISO, i == 4) for i, a in enumerate(avals)]
Ed = np.array([d[0] for d in dense]); xs = st_ * np.arange(-2, 3)
Ex = [Ed[4] if i == 2 else crystal(A0, EC2 * np.exp(x), kd, B_ISO)[0] for i, x in enumerate(xs)]
pol = np.polyfit(xs, Ex, 4); Ds, D2s = pol[-2], 2 * pol[-3]
Dend = [(crystal(a, EC2 * np.exp(st_), kd, B_ISO)[0]
         - crystal(a, EC2 * np.exp(-st_), kd, B_ISO)[0]) / (2 * st_) for a in (3.7, 3.3)]
dD = (Dend[0] - Dend[1]) / (3 * np.log(3.7 / 3.3))
slope_ec = np.polyfit(3 * np.log(avals / A0), Ed, 3)[-2]; slope_n = dense[4][2].mean()
N0 = n_ideal(V_0, EC2); Nd = dense[4][1] @ kd[1]
assert abs(Nd / N0 - 1) < 2e-3
assert abs(slope_ec - slope_n - 2 / 3 * Ds) < 0.025 * abs(2 / 3 * Ds)
coarse = [crystal(a, EC2, kc, B_ISO, True) for a in avals]
Lc = np.array([np.log(n_ideal(a**3, EC2) / (s[1] @ kc[1])) for a, s in zip(avals, coarse)])
raw = np.array([s[0] for s in coarse]) - Ed; cor = raw + 2 / 3 * Ds * Lc
assert rms(cor) < rms(raw) / 2.5
E0, n, t = coarse[4]; L = Lc[4]; Lg = np.log(N0) - np.log(n) @ kc[1]
cp, cm = (crystal(A0, EC2 * np.exp(x), kc, B_ISO) for x in (0.05, -0.05))
Dc = 1.5 * (cp[0] - cm[0]) / np.log((cp[1] @ kc[1]) / (cm[1] @ kc[1]))
assert abs(Dc / Ds - 1) < 0.10
PN, PP = -t.mean() / V_0, -2 * Ds / (3 * V_0)
PL = -L * (2 / 3 * dD - 4 / 9 * D2s) / V_0; Pref = -slope_ec / V_0
Econv, _, tc = crystal(A0, 40.0, kc, B_ISO, True); Pconv = -tc.mean() / V_0
assert abs(PN + PP - Pref) < 0.10 * PP and abs(PN + PP + PL - Pref) < 0.04 * PP
assert abs(PN + PP - Pconv) < 0.25 * abs(PN - Pconv)
print('solid: a = %g bohr, vol = %.3f bohr^3, Ec = %g Ha, 4^3 mesh' % (A0, V_0, EC2))
print(' N_k =', [int(x) for x in n], ' w_k =', [round(float(x), 4) for x in kc[1]])
print(' N = %.3f, N0 = %.3f, N on 20^3 mesh = %.3f' % (n @ kc[1], N0, Nd))
print(' L arithmetic %.5f, L geometric %.5f' % (L, Lg))
print(' D %.5f, D2 %.4f, dD/dlnvol %.4f Ha (20^3 mesh)' % (Ds, D2s, dD))
show(' D from ln N on 4^3 mesh', Dc, 'Ha', '.5f')
show(' E raw', E0, 'Ha'); show(' (2/3) D L', 2 / 3 * Ds * L, 'Ha')
show(' E corrected', E0 + 2 / 3 * Ds * L, 'Ha'); show(' E on 20^3 mesh', Ed[4], 'Ha')
show(' E at Ec = 40 Ha', Econv, 'Ha')
print(' rms over a = 3.3..3.7 bohr: raw %.3e, corrected %.3e Ha' % (rms(raw), rms(cor)))
print(' 20^3 mesh: dE/dlnvol|Ec %.5f, |N %.5f, (2/3)D %.5f Ha' % (slope_ec, slope_n, 2 / 3 * Ds))
for lab, p in [('P|N', PN), ('Pulay -2D/(3 vol)', PP), ('L term', PL), ('P|N + Pulay', PN + PP),
               ('P|N + Pulay + L term', PN + PP + PL), ('P|Ec, 20^3 mesh', Pref),
               ('P at Ec = 40 Ha', Pconv)]:
    print(' %s: %.4e Ha/bohr^3 = %.2f GPa' % (lab, p, p * GPA))
print('every check passed')
```

Printed output:

```
one added wave, exact eigenvalue change: -5.9809e-04 Ha
one added wave, partitioning formula: -5.9743e-04 Ha
isolated well: V0 = 6 Ha, b = 0.6 bohr, Ec = 8 Ha
E_s continuum: -2.428073 Ha
f(Gc): -0.147559 Ha bohr^3
dln|f|/dln q at Gc: -8.527 
D surface formula: -0.478426 Ha
D finite difference: -0.478427 Ha
D2: 0.946391 Ha
a = 7 bohr: N = 377, N0 = 370.70, L = -0.01685
a = 7 bohr: E-E_s raw -0.005430, corrected -0.000055 Ha
a = 7 bohr: dE/dlnvol|N 0.31177, -(2/3)D 0.31895 Ha
scan a = 6.5..7.5 bohr, 25 cells, rms values:
 L: 0.01307 
 raw energy error: 4.046e-03 Ha
 corrected energy error: 3.505e-04 Ha
 raw minus full first-order sum: 1.434e-04 Ha
 correlation residual / Abel term: 0.958 
 dE/dlnvol with (2/3)D: 5.391e-03 Ha
 dE/dlnvol with L term too: 3.149e-04 Ha
 rel. error of D from ln Ec: 0.1507 
 rel. error of D from ln N: 0.0168 
anisotropic well b = (0.65, 0.65, 0.5) bohr, a = 7 bohr, 8^3 mesh
 vol*sigma|N    xx 0.26589  zz 0.43258 Ha
 vol*sigmaPulay xx -0.26656  zz -0.43332 Ha
 D -0.47916 Ha, isotropic (2/3)D -0.31944 Ha
solid: a = 3.5 bohr, vol = 42.875 bohr^3, Ec = 12.5 Ha, 4^3 mesh
 N_k = [84, 93, 91, 93]  w_k = [0.125, 0.375, 0.375, 0.125]
 N = 91.125, N0 = 90.503, N on 20^3 mesh = 90.539
 L arithmetic -0.00685, L geometric -0.00634
 D -0.14460, D2 0.5177, dD/dlnvol 0.0052 Ha (20^3 mesh)
 D from ln N on 4^3 mesh: -0.14759 Ha
 E raw: -2.563082 Ha
 (2/3) D L: 0.000660 Ha
 E corrected: -2.562422 Ha
 E on 20^3 mesh: -2.562293 Ha
 E at Ec = 40 Ha: -2.595061 Ha
 rms over a = 3.3..3.7 bohr: raw 1.093e-03, corrected 1.667e-04 Ha
 20^3 mesh: dE/dlnvol|Ec 0.01320, |N 0.10851, (2/3)D -0.09640 Ha
 P|N: -2.4923e-03 Ha/bohr^3 = -73.33 GPa
 Pulay -2D/(3 vol): 2.2484e-03 Ha/bohr^3 = 66.15 GPa
 L term: -3.6198e-05 Ha/bohr^3 = -1.06 GPa
 P|N + Pulay: -2.4393e-04 Ha/bohr^3 = -7.18 GPa
 P|N + Pulay + L term: -2.8012e-04 Ha/bohr^3 = -8.24 GPa
 P|Ec, 20^3 mesh: -3.0798e-04 Ha/bohr^3 = -9.06 GPa
 P at Ec = 40 Ha: -3.0155e-04 Ha/bohr^3 = -8.87 GPa
every check passed
```
